# Missing dispersion and the residence time of a precursor on graphene: a numerical check

```python
# Result under test: for a molecule that exchanges heat with a flat inert plane,
# so that bound states fill and empty, the mean time spent near the plane is
#   tau = sqrt(2 pi m/kT) * integral_{z<zd} exp(-(V(z)-V(zd))/kT) dz ,
# so that dispersion missing from V shortens tau almost exponentially.
# z: height above the sheet, zd: dividing plane, m: mass, V: potential.
# V = semilocal Morse well + lam * damped sheet dispersion (lam = 0 or 1).
# Working units: nm, ps, eV. All model parameters are round chosen values.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import dawsn
from pyscf.dft import libxc

KB = const.k / const.e                       # eV/K
HBAR = const.hbar / const.e * 1e12           # eV ps
MASS_U = 72.0
MASS = MASS_U * const.atomic_mass * 1e6 / const.e   # eV ps^2/nm^2
T_USE, P_TORR, ZD = 400.0, 0.1, 1.0
D_SL, Z_SL, A_SL = 0.08, 0.40, 12.0          # Morse depth, minimum, inverse range
B_DAMP = 0.30                                # dispersion damping length, nm
ALPHA_M, ALPHA_C = 0.0100, 0.0012            # polarizability volumes, nm^3
W_M, W_C = 11.0, 15.0                        # oscillator energies, eV
A_LAT = 0.246                                # graphene lattice constant, nm
KT = KB * T_USE

# ---- 1. semilocal exchange-correlation of two separated model densities ----
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def pbe_interaction(distance_nm, kappa=2.0, electrons=2.0):
    """Exc[nA+nB]-Exc[nA]-Exc[nB] in eV, and the integral of nA+nB."""
    R = distance_nm / BOHR
    x, wx = np.polynomial.legendre.leggauss(120)
    t, wt = 0.75 * (x + 1), 0.75 * wx
    y, wy = np.polynomial.legendre.leggauss(500)
    xi, eta = np.meshgrid(1 + t**2, y, indexing="ij")
    weight = (2 * t * wt)[:, None] * wy[None, :]
    weight = weight * 2 * np.pi * (R / 2)**3 * (xi**2 - eta**2)
    ra, rb = R / 2 * (xi + eta), R / 2 * (xi - eta)
    height = R / 2 * xi * eta
    radius = R / 2 * np.sqrt((xi**2 - 1) * (1 - eta**2))

    def density(r, centre):
        n = electrons * kappa**3 / (8 * np.pi) * np.exp(-kappa * r)
        return np.array([n, -kappa * n * radius / r, 0 * n,
                         -kappa * n * (height - centre) / r]).reshape(4, -1)

    def energy_density(rho):
        rho = np.ascontiguousarray(rho)
        exc = libxc.eval_xc("PBE,PBE", rho, spin=0, deriv=1)[0]
        return np.asarray(exc).ravel() * rho[0]

    na, nb = density(ra, -R / 2), density(rb, R / 2)
    diff = energy_density(na + nb) - energy_density(na) - energy_density(nb)
    w = weight.ravel()
    return HARTREE * np.dot(w, diff), np.dot(w, na[0] + nb[0])


R_NEAR, R_FAR = 0.6, 0.9
xc_near, count_near = pbe_interaction(R_NEAR)
xc_far, count_far = pbe_interaction(R_FAR)
assert abs(count_near - 4) < 1e-3 and abs(count_far - 4) < 1e-3
power_drop = (R_NEAR / R_FAR)**6
xc_drop = abs(xc_far / xc_near)
assert xc_drop < 0.1 * power_drop

# ---- 2. dispersion between two oscillators from exact normal modes ----
C6 = 1.5 * ALPHA_M * ALPHA_C * W_M * W_C / (W_M + W_C)      # eV nm^6


def oscillator_energy(R):
    energy = 0.0
    for t in (1.0, 1.0, -2.0):
        c = t * np.sqrt(ALPHA_M * ALPHA_C) * W_M * W_C / R**3
        modes = np.linalg.eigvalsh(np.array([[W_M**2, c], [c, W_C**2]]))
        energy += 0.5 * (np.sqrt(modes).sum() - W_M - W_C)
    return energy


assert abs(oscillator_energy(2.0) * 2.0**6 / (-C6) - 1) < 1e-3

# ---- 3. sum over the honeycomb sheet ----
N_C = 4 / (np.sqrt(3) * A_LAT**2)            # atoms per nm^2
C4 = np.pi * N_C * C6 / 2                    # eV nm^4


def lattice_sum(z, site):
    i, j = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81))
    x0 = A_LAT * (i + 0.5 * j)
    y0 = A_LAT * np.sqrt(3) / 2 * j
    bond = A_LAT / np.sqrt(3)
    # atoms at (0, +bond) and (0, -bond) from each hexagon centre
    shift = 0.0 if site == "hollow" else bond
    total = 0.0
    for yb in (bond, -bond):
        total += np.sum((x0**2 + (y0 + yb - shift)**2 + z**2)**-3.0)
    return total


sheet_hollow = lattice_sum(0.35, "hollow")
sheet_top = lattice_sum(0.35, "top")
sheet_plane = np.pi * N_C / (2 * 0.35**4)
assert abs(sheet_hollow / sheet_plane - 1) < 0.02
assert abs(sheet_top / sheet_plane - 1) < 0.02
corrugation = abs(sheet_hollow - sheet_top) / sheet_plane


# ---- 4. potential, wells and residence time ----
def dispersion(z):
    return -C4 / (z**4 + B_DAMP**4)


def potential(z, lam):
    e = np.exp(-A_SL * (z - Z_SL))
    return D_SL * ((1 - e)**2 - 1) + lam * dispersion(z)


def force(z, lam):
    e = np.exp(-A_SL * (z - Z_SL))
    f = -2 * D_SL * A_SL * (1 - e) * e
    if lam:
        z2 = z * z
        f = f - lam * 4 * C4 * z2 * z / (z2 * z2 + B_DAMP**4)**2
    return f


z_test = np.linspace(0.3, 0.9, 13)
slope = (potential(z_test + 1e-5, 1) - potential(z_test - 1e-5, 1)) / 2e-5
assert np.max(np.abs(slope + force(z_test, 1))) < 1e-5


def well(lam):
    best = minimize_scalar(lambda z: potential(z, lam), bounds=(0.28, 0.6),
                           method="bounded", options={"xatol": 1e-10})
    z0, h = best.x, 1e-4
    curv = (force(z0 - h, lam) - force(z0 + h, lam)) / (2 * h)
    return z0, -best.fun, np.sqrt(curv / MASS)


def residence(T, lam, zd=ZD):
    z = np.linspace(0.15, zd, 40001)
    v = potential(z, lam)
    boltz = np.exp(-(v - v[-1]) / (KB * T))
    return np.sqrt(2 * np.pi * MASS / (KB * T)) * trapezoid(boltz, z)


def simulate(T, lam, friction, dt, number, seed):
    """Langevin visits started with the inward thermal flux at ZD."""
    rng = np.random.default_rng(seed)
    vth2 = KB * T / MASS
    v = -np.sqrt(-2 * vth2 * np.log(1 - rng.random(number)))
    z = np.full(number, ZD)
    damp = np.exp(-friction * dt)
    kick = np.sqrt(vth2 * (1 - damp**2))
    f = force(z, lam)
    times, step = [], 0
    while z.size:
        step += 1
        assert step < 400000
        v = v + 0.5 * dt * f / MASS
        z = z + 0.5 * dt * v
        thermal = damp * v + kick * rng.standard_normal(z.size)
        v = np.where(z < 0.6, thermal, v)    # heat exchange near the sheet
        z = z + 0.5 * dt * v
        f = force(z, lam)
        v = v + 0.5 * dt * f / MASS
        gone = z >= ZD
        k = np.count_nonzero(gone)
        if k:
            times.append(np.full(k, (step - 0.5) * dt))
            z, v, f = z[~gone], v[~gone], f[~gone]
    times = np.concatenate(times)
    return times.mean(), times.std() / np.sqrt(number), np.median(times)


T_HOT = 1500.0
runs = []
for T, lam, fric, dt, seed in ((T_USE, 0, 0.5, 0.02, 11),
                               (T_USE, 0, 5.0, 0.02, 12),
                               (T_HOT, 1, 2.0, 0.01, 13)):
    mean, err, median = simulate(T, lam, fric, dt, 25000, seed)
    formula = residence(T, lam)
    assert err / formula < 0.03
    assert abs(mean - formula) < 4 * err
    runs.append((T, lam, fric, mean, err, median, formula))

z_sl, depth_sl, om_sl = well(0)
z_full, depth_full, om_full = well(1)
tau_sl, tau_full = residence(T_USE, 0), residence(T_USE, 1)
error_E = depth_full - depth_sl
ratio = tau_full / tau_sl
simple = np.exp(error_E / KT)
harm_ratio = simple * om_sl / om_full
assert 0.1 < error_E < 0.5
assert om_full > om_sl
assert 100 < ratio < simple


# ---- 5. deep-well limit: harmonic formula must improve on cooling ----
def harmonic(T):
    # reference energy is V(ZD), as in the definition of the visit
    barrier = depth_full + potential(ZD, 1)
    return 2 * np.pi / om_full * np.exp(barrier / (KB * T))


dev_use = abs(residence(T_USE, 1) / harmonic(T_USE) - 1)
dev_cold = abs(residence(50.0, 1) / harmonic(50.0) - 1)
assert dev_cold < 0.03 and dev_cold < dev_use / 4

# ---- 6. response of ln tau to the strength of dispersion ----
zg = np.linspace(0.15, ZD, 40001)
boltz_full = np.exp(-potential(zg, 1) / KT)
mean_disp = trapezoid(boltz_full * dispersion(zg), zg) / trapezoid(boltz_full, zg)
response = -(mean_disp - dispersion(ZD)) / KT
numeric = np.log(residence(T_USE, 1.01) / residence(T_USE, 0.99)) / 0.02
assert abs(numeric / response - 1) < 2e-3

# ---- 7. sizes of neglected effects ----
# quantum motion: spectral diagonalization against the thermal curvature
dx = 0.0015
zq = np.arange(0.25, 0.75, dx)
d = np.arange(zq.size)[:, None] - np.arange(zq.size)[None, :]
off = 2.0 / np.where(d == 0, 1, d)**2
kin = HBAR**2 / (2 * MASS * dx**2) * (-1.0)**np.abs(d)
kin = kin * np.where(d == 0, np.pi**2 / 3, off)
levels = np.linalg.eigvalsh(kin + np.diag(potential(zq, 1)))
z_quantum = np.exp(-levels / KT).sum()
zc = np.linspace(0.25, 0.75, 20001)
bc = np.exp(-potential(zc, 1) / KT)
z_class = np.sqrt(2 * np.pi * MASS * KT) / (2 * np.pi * HBAR) * trapezoid(bc, zc)
curv = (force(zc - 1e-4, 1) - force(zc + 1e-4, 1)) / 2e-4
mean_curv = trapezoid(bc * curv, zc) / trapezoid(bc, zc)
wigner = HBAR**2 * mean_curv / (24 * MASS * KT**2)
quantum_loss = 1 - z_quantum / z_class
assert abs(quantum_loss / wigner - 1) < 0.05

# tilting: energy TILT*(1-u^2), u = cosine between molecular and surface normal
TILT = 0.10
u = np.linspace(0, 1, 20001)
tilt_factor = trapezoid(np.exp(-TILT * (1 - u**2) / KT), u)
s = np.sqrt(TILT / KT)
assert abs(tilt_factor / (dawsn(s) / s) - 1) < 1e-6

tau_low, tau_high = residence(T_USE, 0.8), residence(T_USE, 1.2)

# population per area: gas density times the Boltzmann integral up to ZD
n_gas = P_TORR * const.torr / (const.k * T_USE) * 1e-27     # per nm^3
pop_full = n_gas * trapezoid(boltz_full, zg)
pop_sl = n_gas * trapezoid(np.exp(-potential(zg, 0) / KT), zg)
flight = np.sqrt(2 * np.pi * MASS / KT) * (ZD - Z_SL)

# ---- printed numbers ----
print(f"mass {MASS_U:.0f} u, T {T_USE:.0f} K, pressure {P_TORR} Torr, zd {ZD} nm")
print(f"kT = {KT:.5f} eV; energy per factor of ten = {KT*np.log(10):.4f} eV")
print(f"Morse: depth {D_SL} eV, minimum {Z_SL} nm, inverse range {A_SL} 1/nm")
print(f"polarizabilities: precursor {ALPHA_M}, carbon {ALPHA_C} nm^3")
print(f"oscillator energies: precursor {W_M}, carbon {W_C} eV")
print(f"lattice constant {A_LAT} nm; damping length {B_DAMP} nm")
print(f"carbon density = {N_C:.2f} 1/nm^2")
print(f"C6 = {C6:.4e} eV nm^6; C4 = {C4:.4e} eV nm^4")
print("PBE test densities: 2 electrons each, decay constant 2 per bohr")
print(f"PBE xc interaction at {R_NEAR} nm = {xc_near:.2e} eV")
print(f"PBE xc interaction at {R_FAR} nm = {xc_far:.2e} eV")
print(f"far/near magnitude: PBE {xc_drop:.1e}, inverse sixth power {power_drop:.3f}")
print(f"sheet sum/continuum at 0.35 nm: hollow {sheet_hollow/sheet_plane:.5f}, "
      f"top {sheet_top/sheet_plane:.5f}")
print(f"semilocal well: z {z_sl:.4f} nm, depth {depth_sl:.4f} eV, "
      f"frequency {om_sl/(2*np.pi):.3f} THz")
print(f"full well: z {z_full:.4f} nm, depth {depth_full:.4f} eV, "
      f"frequency {om_full/(2*np.pi):.3f} THz")
print(f"dispersion energy at full minimum = {dispersion(z_full):.4f} eV")
print(f"semilocal energy at full minimum = {potential(z_full, 0):.4f} eV")
print(f"adsorption energy error = {error_E:.4f} eV = {error_E/KT:.2f} kT")
print(f"residence time: semilocal {tau_sl:.2f} ps, full {tau_full/1000:.3f} ns")
print(f"free flight to a hard wall at {Z_SL} nm and back = {flight:.2f} ps")
print(f"residence ratio full/semilocal = {ratio:.1f}")
print(f"simple exponential = {simple:.1f}; with frequencies = {harm_ratio:.1f}")
print(f"full/harmonic deviation: {100*dev_use:.2f} % at {T_USE:.0f} K, "
      f"{100*dev_cold:.2f} % at 50 K")
for T, lam, fric, mean, err, median, formula in runs:
    name = "full" if lam else "semilocal"
    print(f"Langevin {name}, {T:.0f} K, friction {fric} 1/ps: mean {mean:.2f} "
          f"+- {err:.2f} ps, median {median:.2f} ps, formula {formula:.2f} ps")
for T in (300.0, 500.0):
    a, b = residence(T, 0), residence(T, 1)
    print(f"{T:.0f} K: semilocal {a:.2f} ps, full {b/1000:.4f} ns, ratio {b/a:.1f}")
for zd in (0.8, 1.5):
    a, b = residence(T_USE, 0, zd), residence(T_USE, 1, zd)
    print(f"zd {zd} nm: semilocal {a:.2f} ps, full {b/1000:.3f} ns, ratio {b/a:.1f}")
print(f"d ln(tau)/d(lambda): formula {response:.4f}, numerical {numeric:.4f}")
print(f"C6 changed by -20 %: tau {tau_low/1000:.3f} ns; "
      f"by +20 %: tau {tau_high/1000:.3f} ns")
print(f"tilt cost {TILT:.2f} eV: full tau multiplied by {tilt_factor:.3f}, "
      f"ratio becomes {ratio*tilt_factor:.1f}")
print(f"quantum reduction of full-well population = {100*quantum_loss:.3f} %")
print(f"lateral variation of undamped sheet sum at 0.35 nm = {100*corrugation:.3f} %")
print(f"population: semilocal {pop_sl:.2e}, full {pop_full:.2e} 1/nm^2")
print("finished without a failed check")
```

Running it gives:

```
mass 72 u, T 400 K, pressure 0.1 Torr, zd 1.0 nm
kT = 0.03447 eV; energy per factor of ten = 0.0794 eV
Morse: depth 0.08 eV, minimum 0.4 nm, inverse range 12.0 1/nm
polarizabilities: precursor 0.01, carbon 0.0012 nm^3
oscillator energies: precursor 11.0, carbon 15.0 eV
lattice constant 0.246 nm; damping length 0.3 nm
carbon density = 38.16 1/nm^2
C6 = 1.1423e-04 eV nm^6; C4 = 6.8475e-03 eV nm^4
PBE test densities: 2 electrons each, decay constant 2 per bohr
PBE xc interaction at 0.6 nm = -9.11e-05 eV
PBE xc interaction at 0.9 nm = -7.95e-08 eV
far/near magnitude: PBE 8.7e-04, inverse sixth power 0.088
sheet sum/continuum at 0.35 nm: hollow 0.99757, top 1.00122
semilocal well: z 0.4000 nm, depth 0.0800 eV, frequency 0.884 THz
full well: z 0.3579 nm, depth 0.3248 eV, frequency 1.591 THz
dispersion energy at full minimum = -0.2794 eV
semilocal energy at full minimum = -0.0455 eV
adsorption energy error = 0.2448 eV = 7.10 kT
residence time: semilocal 19.58 ps, full 6.855 ns
free flight to a hard wall at 0.4 nm and back = 7.00 ps
residence ratio full/semilocal = 350.0
simple exponential = 1215.7; with frequencies = 675.7
full/harmonic deviation: 7.66 % at 400 K, 0.77 % at 50 K
Langevin semilocal, 400 K, friction 0.5 1/ps: mean 19.74 +- 0.13 ps, median 11.75 ps, formula 19.58 ps
Langevin semilocal, 400 K, friction 5.0 1/ps: mean 19.43 +- 0.11 ps, median 13.66 ps, formula 19.58 ps
Langevin full, 1500 K, friction 2.0 1/ps: mean 12.38 +- 0.07 ps, median 8.88 ps, formula 12.33 ps
300 K: semilocal 36.50 ps, full 145.0612 ns, ratio 3974.3
500 K: semilocal 13.70 ps, full 1.1141 ns, ratio 81.3
zd 0.8 nm: semilocal 16.64 ps, full 5.010 ns, ratio 301.1
zd 1.5 nm: semilocal 25.49 ps, full 8.061 ns, ratio 316.3
d ln(tau)/d(lambda): formula 7.4358, numerical 7.4358
C6 changed by -20 %: tau 1.620 ns; by +20 %: tau 31.579 ns
tilt cost 0.10 eV: full tau multiplied by 0.218, ratio becomes 76.4
quantum reduction of full-well population = 0.142 %
lateral variation of undamped sheet sum at 0.35 nm = 0.366 %
population: semilocal 4.07e-06, full 1.73e-03 1/nm^2
finished without a failed check
```
